# Opposite Strain Pseudofields and Zero Net Hall Response in Graphene Valleys: a program that tests the result

```python
"""
Result under test: real strain-modified hoppings in graphene act as a
magnetic field +B_s in valley K and -B_s in valley K' = -K. The valley Hall
conductivities then cancel at equal filling, but add in a true field.
Symbols: a bond length, t hopping, beta = -dln(t)/dln(a), nu Poisson ratio,
kappa in-plane curvature (strain_xx = kappa*y, strain_yy = -nu*kappa*y),
b = e*B/hbar, l = 1/sqrt(b), v Dirac velocity. Units: nm, eV.
Electron charge is -e; sigma_xy is defined by j_x = sigma_xy * E_y.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, fsolve

a, t, beta, nu = 0.142, 2.8, 3.0, 0.17
target_width, edge_strain = 60.0, 0.05
test_shear = 0.01                  # uniform; removes mirror symmetry
half_step = np.sqrt(3) * a / 2
K = 4 * np.pi / (3 * np.sqrt(3) * a)
hbar_v = 1.5 * a * t
tesla_nm2 = const.hbar / const.e * 1e18
bonds = np.array([[0, a], [half_step, -a / 2], [-half_step, -a / 2]])


def hopping(bond, exx, eyy, exy):
    """Exponential hopping for the actual length of a strained bond."""
    dx = (1 + exx) * bond[0] + exy * bond[1]
    dy = exy * bond[0] + (1 + eyy) * bond[1]
    return t * np.exp(-beta * (np.hypot(dx, dy) / a - 1))


# --- Dirac points of a uniformly strained sheet, found numerically ---
exx, eyy, exy = 2e-4, -1e-4, 1e-4
strained_t = np.array([hopping(d, exx, eyy, exy) for d in bonds])
gauge = beta / (2 * a) * np.array([eyy - exx, 2 * exy])


def dirac_shift(valley):
    def equations(q):
        k = np.array([valley * K, 0.0]) + q
        f = np.sum(strained_t * np.exp(1j * bonds @ k))
        return [f.real, f.imag]
    return fsolve(equations, [0.0, 0.0], xtol=1e-13)


shift_K, shift_Kp = dirac_shift(1), dirac_shift(-1)
assert np.linalg.norm(shift_K + gauge) < 5e-3 * np.linalg.norm(gauge)
assert np.linalg.norm(shift_Kp - gauge) < 5e-3 * np.linalg.norm(gauge)

# --- Bent ribbon: formula values ---
rows = int(round(target_width / (1.5 * a)))
width = 1.5 * a * rows
kappa = 2 * edge_strain / width
b = beta * (1 + nu) * kappa / (2 * a)
B = b * tesla_nm2
l = 1 / np.sqrt(b)
E1, E2 = hbar_v * np.sqrt(2 * b), hbar_v * np.sqrt(4 * b)


def ribbon(k, curvature, true_b, n=rows):
    """Site heights, bond heights, real couplings and their k derivative.
    Sites alternate B, A; coupling phases are removed by a site gauge."""
    y = np.empty(2 * n)
    y[1::2] = 1.5 * a * np.arange(n)
    y[0::2] = y[1::2] - a / 2
    y -= y.mean()
    mid = (y[1:] + y[:-1]) / 2
    sx, sy = curvature * mid, -nu * curvature * mid
    right = hopping(bonds[1], sx, sy, test_shear)[0::2]
    left = hopping(bonds[2], sx, sy, test_shear)[0::2]
    phase = np.exp(1j * half_step * (k - true_b * mid[0::2]))
    slanted = right * phase + left / phase
    slope = 1j * half_step * (right * phase - left / phase)
    coupling = hopping(bonds[0], sx, sy, test_shear)
    coupling[0::2] = np.abs(slanted)
    derivative = np.zeros(2 * n - 1)
    derivative[0::2] = (np.conj(slanted) * slope).real / np.abs(slanted)
    return y, mid, coupling, derivative


def low_states(k, curvature, true_b, n=rows):
    """Two near-zero states and the first positive Landau level."""
    y, _, coupling, _ = ribbon(k, curvature, true_b, n)
    energy, states = eigh_tridiagonal(np.zeros(2 * n), coupling,
                                      select='i', select_range=(n - 1, n + 1))
    return y, energy, states


def first_level(valley, curvature, true_b, n=rows):
    return low_states(valley * K, curvature, true_b, n)[1][2]


lattice_E1 = first_level(1, kappa, 0)
narrow_E1 = first_level(1, kappa, 0, int(0.8 * rows))
assert abs(lattice_E1 / E1 - 1) < 0.02
assert abs(narrow_E1 / lattice_E1 - 1) < 0.01

# A true field must add to one valley's field and subtract from the other's.
added = 0.25 * b
sum_E1 = first_level(1, kappa, added)
difference_E1 = first_level(-1, kappa, added)
assert abs(sum_E1 / (hbar_v * np.sqrt(2 * (b + added))) - 1) < 0.02
assert abs(difference_E1 / (hbar_v * np.sqrt(2 * (b - added))) - 1) < 0.02


def centre_slope(valley, curvature, true_b):
    """Motion of the first level's centre with q, in units of l squared."""
    centres = []
    for q in (-1 / l, 1 / l):
        y, _, states = low_states(valley * K + q, curvature, true_b)
        centres.append(np.sum(y * states[:, 2]**2))
    return (centres[1] - centres[0]) / (2 * l)


def zero_level_sublattice(valley, curvature, true_b):
    """(A - B)/(A + B) of the zero-level weight in the central half."""
    y, _, states = low_states(valley * K, curvature, true_b)
    weight = np.sum(states[:, :2]**2, axis=1) * (np.abs(y) < width / 4)
    A, Bsite = weight[1::2].sum(), weight[0::2].sum()
    return (A - Bsite) / (A + Bsite)


slopes = [centre_slope(s, kappa, 0) for s in (1, -1)]
true_slopes = [centre_slope(s, 0, b) for s in (1, -1)]
assert np.allclose(slopes, [1, -1], atol=0.06)
assert np.allclose(true_slopes, [1, 1], atol=0.06)
polar = [zero_level_sublattice(s, kappa, 0) for s in (1, -1)]
true_polar = [zero_level_sublattice(s, 0, b) for s in (1, -1)]
assert polar[0] * polar[1] > 0.9 and true_polar[0] * true_polar[1] < -0.9

# --- Static Kubo response: current profile across the ribbon ---
chemical_potentials = [E1 / 2, (E1 + E2) / 2]
q_step = 0.6 / l
q_grid = q_step * np.arange(-8, 9)     # guiding centres span the ribbon


def window_average(profile, mid, reach):
    """Smooth average of the current density over |y| < reach."""
    window = np.where(np.abs(mid) < reach,
                      np.cos(np.pi * mid / (2 * reach))**2, 0)
    return profile @ window / (1.5 * a * window[0::2].sum())


def valley_hall(valley, curvature, true_b):
    """sigma_xy in e^2/h per spin for both fillings: central average on the
    fine and coarse k mesh, then an average that reaches nearer the edges."""
    profiles = []
    for q in q_grid:
        y, mid, coupling, deriv = ribbon(valley * K + q, curvature, true_b)
        H = np.diag(coupling, 1) + np.diag(coupling, -1)
        energy, U = np.linalg.eigh(H)
        at_q = []
        for mu in chemical_potentials:
            m = np.count_nonzero(energy < mu)
            full, empty = U[:, :m], U[:, m:]
            mixing = full.T @ (y[:, None] * empty)
            mixing /= energy[:m, None] - energy[None, m:]
            changed = full @ mixing
            pair = np.sum(changed[:-1] * empty[1:], axis=1)
            pair += np.sum(changed[1:] * empty[:-1], axis=1)
            at_q.append(-2 * deriv * pair)
        profiles.append(at_q)
    profiles = np.array(profiles)
    fine = profiles.sum(0) * q_step
    coarse = profiles[::2].sum(0) * 2 * q_step
    return (window_average(fine, mid, l), window_average(coarse, mid, l),
            window_average(fine, mid, width / 4))


hall_K, coarse_K, _ = valley_hall(1, kappa, 0)
hall_Kp, coarse_Kp, _ = valley_hall(-1, kappa, 0)
true_K, _, wide_true_K = valley_hall(1, 0, b)
true_Kp, _, _ = valley_hall(-1, 0, b)
assert np.allclose(hall_K, [-0.5, -1.5], atol=0.04)
assert np.allclose(hall_Kp, [0.5, 1.5], atol=0.04)
assert np.allclose(true_K, [-0.5, -1.5], atol=0.04)
assert np.allclose(true_Kp, [-0.5, -1.5], atol=0.04)
assert np.max(np.abs(hall_K + hall_Kp)) < 1e-6
mesh_shift = np.max(np.abs(np.r_[coarse_K - hall_K, coarse_Kp - hall_Kp]))
assert mesh_shift < 0.04
unequal = hall_K[0] + hall_Kp[1]
assert abs(unequal - 1) < 0.06


# --- Neglected effects: finite strain makes the local field vary ---
def dirac_k(y):
    sx, sy = kappa * y, -nu * kappa * y
    ratio = hopping(bonds[0], sx, sy, 0) / hopping(bonds[1], sx, sy, 0)
    return np.arccos(-ratio / 2) / half_step


def local_field(y):
    h = 0.01
    return (dirac_k(y + h) - dirac_k(y - h)) / (2 * h) * tesla_nm2


assert abs(local_field(0) / B - 1) < 1e-3


# --- Internal relaxation: bond stretching plus angle bending ---
def relax(strain, bend):
    """Minimize over the sublattice shift; return energy, first stretch."""
    unit = bonds / a
    normal = np.column_stack([-unit[:, 1], unit[:, 0]])
    stretch = np.einsum('ji,ik,jk->j', unit, strain, unit)
    turn = np.einsum('ji,ik,jk->j', normal, strain, unit)
    matrix, offset = list(unit), list(stretch)
    for i, j in ((0, 1), (1, 2), (2, 0)):
        matrix.append(np.sqrt(2 * bend) * (normal[i] - normal[j]))
        offset.append(np.sqrt(2 * bend) * (turn[i] - turn[j]))
    matrix, offset = np.array(matrix), np.array(offset)
    shift = np.linalg.lstsq(matrix, -offset, rcond=None)[0]
    residual = matrix @ shift + offset
    return residual @ residual / 2, residual[0] / stretch[0]


def model_poisson(bend):
    bulk = relax(np.eye(2), bend)[0]
    shear = relax(np.diag([1.0, -1.0]), bend)[0]
    return (bulk - shear) / (bulk + shear)


bend = brentq(lambda x: model_poisson(x) - nu, 0.01, 0.16)
reduction = relax(np.diag([1.0, -1.0]), bend)[1]
assert abs(reduction - (1 - nu) / (1 + nu)) < 1e-8

scalar_coupling, mobility = 3.0, 1.0e4       # rough: eV, cm2/Vs
stiffness, bending_energy = 340.0, 1.5       # rough: N/m, eV
scalar_drop = scalar_coupling * (1 - nu) * kappa * l
kT = const.k * 300 / const.e
thermal = 1 / (1 + np.exp(E1 / (2 * kT)))
stiffness_eV = stiffness / const.e * 1e-18
buckling = 4 * np.pi**2 * bending_energy / (stiffness_eV * width**2)
density = 2 * b / (2 * np.pi) * 1e14

print(f"Bond length: {a:.3f} nm; hopping: {t:.2f} eV")
print(f"Hopping exponent beta: {beta:.2f}; Poisson ratio: {nu:.2f}")
print(f"Ribbon width: {width:.2f} nm; edge strain: {100*edge_strain:.1f} %")
print(f"Curvature kappa: {kappa:.4e} 1/nm; radius: {1/kappa:.1f} nm")
print(f"hbar*v: {hbar_v:.4f} eV nm")
print(f"Test strain xx, yy, xy: {exx:.1e}, {eyy:.1e}, {exy:.1e}")
print("Predicted gauge vector (1/nm):", np.round(gauge, 6))
print("Dirac-point shift at K (1/nm):", np.round(shift_K, 6))
print("Dirac-point shift at K' (1/nm):", np.round(shift_Kp, 6))
print(f"Pseudofield at K: {B:.2f} T; at K': {-B:.2f} T")
print(f"Magnetic length: {l:.3f} nm")
print(f"First level, formula: {E1:.5f} eV; lattice: {lattice_E1:.5f} eV")
print(f"Second level, formula: {E2:.5f} eV")
print(f"First-level shift, 20 % narrower: {narrow_E1-lattice_E1:.1e} eV")
print(f"Added true field: {added*tesla_nm2:.2f} T")
print(f"First level with it, K: {sum_E1:.5f} eV; K': {difference_E1:.5f} eV")
print("Centre slope / l^2, strain, K and K':", np.round(slopes, 3))
print("Centre slope / l^2, true field, K and K':", np.round(true_slopes, 3))
print("Zero-level (A-B)/(A+B), strain, K and K':", np.round(polar, 3))
print("Zero-level (A-B)/(A+B), true field:", np.round(true_polar, 3))
print(f"Uniform shear used in ribbon tests: {100*test_shear:.1f} %")
print("Chemical potentials (eV):", np.round(chemical_potentials, 5))
print("Hall values below: e^2/h per spin, for these two potentials,")
print(f"averaged over distances below {l:.2f} nm from the centre")
print("Strain, valley K:", np.round(hall_K, 4))
print("Strain, valley K':", np.round(hall_Kp, 4))
print(f"Strain, largest net at equal filling: "
      f"{np.max(np.abs(hall_K+hall_Kp)):.1e} e^2/h per spin")
print("True field, valley K:", np.round(true_K, 4))
print("True field, valley K':", np.round(true_Kp, 4))
print("True field, net:", np.round(true_K + true_Kp, 4))
print(f"True field, valley K, averaged out to {width/4:.2f} nm:",
      np.round(wide_true_K, 4))
print(f"Strain, K at lower and K' at higher potential: {unequal:.4f} e^2/h")
print(f"Strain, central Hall shift on doubling k step: {mesh_shift:.1e} e^2/h per spin")
print(f"Electron density, zero level full: {density:.3e} cm^-2")
print(f"Internal-relaxation factor: {reduction:.4f}")
print(f"Pseudofield after internal relaxation: {reduction*B:.2f} T")
print(f"Local field per unstrained area at y=-W/2, 0, W/2: {local_field(-width/2):.2f}, "
      f"{local_field(0):.2f}, {local_field(width/2):.2f} T")
print(f"Rough scalar coupling: {scalar_coupling:.1f} eV")
print(f"Unscreened scalar drop over l: {scalar_drop:.4f} eV")
print(f"Thermal energy at 300 K: {kT:.5f} eV")
print(f"First-level occupation at 300 K, mid-gap potential: {thermal:.4f}")
print(f"Rough mobility: {mobility:.0f} cm2/Vs; "
      f"mobility times field: {mobility*1e-4*B:.2f}")
print(f"Rough stiffness: {stiffness:.0f} N/m; "
      f"bending rigidity: {bending_energy:.1f} eV")
print(f"Rough buckling strain, uniform compression, supported edges: {buckling:.1e}")
print("verified")
```

Running it gives:

```
Bond length: 0.142 nm; hopping: 2.80 eV
Hopping exponent beta: 3.00; Poisson ratio: 0.17
Ribbon width: 60.07 nm; edge strain: 5.0 %
Curvature kappa: 1.6648e-03 1/nm; radius: 600.7 nm
hbar*v: 0.5964 eV nm
Test strain xx, yy, xy: 2.0e-04, -1.0e-04, 1.0e-04
Predicted gauge vector (1/nm): [-0.003169  0.002113]
Dirac-point shift at K (1/nm): [ 0.00317  -0.002111]
Dirac-point shift at K' (1/nm): [-0.00317   0.002111]
Pseudofield at K: 13.54 T; at K': -13.54 T
Magnetic length: 6.971 nm
First level, formula: 0.12099 eV; lattice: 0.12101 eV
Second level, formula: 0.17110 eV
First-level shift, 20 % narrower: 2.3e-05 eV
Added true field: 3.39 T
First level with it, K: 0.13523 eV; K': 0.10489 eV
Centre slope / l^2, strain, K and K': [ 0.996 -0.996]
Centre slope / l^2, true field, K and K': [0.999 0.999]
Zero-level (A-B)/(A+B), strain, K and K': [-1. -1.]
Zero-level (A-B)/(A+B), true field: [-1.  1.]
Uniform shear used in ribbon tests: 1.0 %
Chemical potentials (eV): [0.06049 0.14604]
Hall values below: e^2/h per spin, for these two potentials,
averaged over distances below 6.97 nm from the centre
Strain, valley K: [-0.5008 -1.5173]
Strain, valley K': [0.5008 1.5173]
Strain, largest net at equal filling: 0.0e+00 e^2/h per spin
True field, valley K: [-0.5008 -1.5053]
True field, valley K': [-0.5008 -1.5053]
True field, net: [-1.0016 -3.0106]
True field, valley K, averaged out to 15.02 nm: [-0.5037 -1.4516]
Strain, K at lower and K' at higher potential: 1.0165 e^2/h
Strain, central Hall shift on doubling k step: 2.1e-03 e^2/h per spin
Electron density, zero level full: 6.550e+11 cm^-2
Internal-relaxation factor: 0.7094
Pseudofield after internal relaxation: 9.61 T
Local field per unstrained area at y=-W/2, 0, W/2: 11.28, 13.54, 16.54 T
Rough scalar coupling: 3.0 eV
Unscreened scalar drop over l: 0.0289 eV
Thermal energy at 300 K: 0.02585 eV
First-level occupation at 300 K, mid-gap potential: 0.0879
Rough mobility: 10000 cm2/Vs; mobility times field: 13.54
Rough stiffness: 340 N/m; bending rigidity: 1.5 eV
Rough buckling strain, uniform compression, supported edges: 7.7e-06
verified
```
